# Why Uniaxial Stress Favours Surface Ridges Perpendicular to Itself: a program that tests the result

```python
# Result under test: a half-space under uniaxial stress sigma along its surface, given the
# shape h = a cos(k.r), changes its elastic energy per area by
#     -(sigma^2 k a^2 / (4 mu)) * g,   g = cos^2(theta) * (1 - nu cos^2(theta)),
# theta = angle between wavevector k and stress, mu = shear modulus,
# nu = Poisson ratio.  g is largest at theta = 0: ridges perpendicular to stress.
# Independent road: Ritz minimisation of the elastic energy in the wavy domain.
# Frame: s along k, t across k in the surface, z outward normal.
import numpy as np
import sympy as sp
from numpy.polynomial import laguerre as lag
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import e as charge, k as boltzmann


def stiffness(c11, c12, c44):
    """Cubic stiffness tensor; isotropic if c11 - c12 = 2 c44."""
    d = np.eye(3)
    C = c12 * np.einsum('ij,kl->ijkl', d, d)
    C = C + c44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        C[i, i, i, i] += c11 - c12 - 2 * c44
    return C


def isotropic(mu, nu):
    lam = 2 * mu * nu / (1 - 2 * nu)
    return stiffness(lam + 2 * mu, lam, mu)


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, s, 0], [-s, c, 0], [0, 0, 1.0]])


def ritz_energy(C, stress, steep, harmonics=1, order=8):
    """Minimum over u of the mean over s of the depth integral of
    stress:grad u + (1/2) grad u:C:grad u in z < steep*cos(s), with k = 1.
    Depth variable zeta = z - h(s); basis: trig(s) * L_n(x) exp(-x/2), x = -2 zeta."""
    ns = 32
    s = 2 * np.pi * np.arange(ns) / ns
    slope = -steep * np.sin(s)
    trig, dtrig = [np.ones(ns)], [np.zeros(ns)]
    for m in range(1, harmonics + 1):
        trig += [np.cos(m * s), np.sin(m * s)]
        dtrig += [-m * np.sin(m * s), m * np.cos(m * s)]
    trig, dtrig = np.array(trig), np.array(dtrig)

    def gradients(x):
        """Derivatives along s and z of the basis, factor exp(-x/2) removed."""
        unit = np.eye(order)
        val = np.array([lag.lagval(x, unit[n]) for n in range(order)])
        der = np.array([lag.lagval(x, lag.lagder(unit[n])) for n in range(order)])
        dz = val - 2 * der
        grad_s = (np.einsum('ps,nx->pnxs', dtrig, val)
                  - np.einsum('ps,nx->pnxs', trig * slope, dz))
        grad_z = np.einsum('ps,nx->pnxs', trig, dz)
        nb = len(trig) * order
        return {0: grad_s.reshape(nb, -1), 2: grad_z.reshape(nb, -1)}

    y, w = lag.laggauss(order + 2)
    weight = np.repeat(w, ns) / ns
    quad = gradients(y)          # products carry exp(-x), d zeta = dx/2
    lin = gradients(2 * y)       # single factors carry exp(-x/2)
    K, b = 0, 0
    for j in (0, 2):
        b = b + np.kron(stress[:, j], lin[j] @ weight)
        for l in (0, 2):
            K = K + np.kron(C[:, j, :, l], 0.5 * (quad[j] * weight) @ quad[l].T)
    return -0.5 * b @ np.linalg.solve(K, b)


def ritz_drive(C, mu, theta, steep=1e-3, ratio=0.0, crystal=None, **basis):
    """Ritz value of g for stresses 1 along x and `ratio` along y.
    `crystal`: angle of x from the cubic axis [100] (None: isotropic C)."""
    R = rotation(theta)
    stress = R @ np.diag([1.0, ratio, 0.0]) @ R.T
    if crystal is not None:
        Q = rotation(theta + crystal)
        C = np.einsum('ai,bj,ck,dl,ijkl->abcd', Q, Q, Q, Q, C, optimize=True)
    return -4 * mu * ritz_energy(C, stress, steep, **basis) / steep**2


def g_law(theta, nu):
    return np.cos(theta)**2 * (1 - nu * np.cos(theta)**2)


def g_two(theta, nu, r):
    c = np.cos(theta)**2
    return (1 - nu) * (c + r * (1 - c))**2 + (1 - r)**2 * c * (1 - c)


# --- symbolic test of the half-space fields under tangential traction f cos(ks)
S, Z, F = sp.symbols('s z f', real=True)
k_, m_, n_ = sp.symbols('k mu nu', positive=True)
pre = F / (2 * m_ * k_) * sp.exp(k_ * Z)
us = pre * (2 * (1 - n_) + k_ * Z) * sp.cos(k_ * S)
uz = pre * (-(1 - 2 * n_) + k_ * Z) * sp.sin(k_ * S)
div = sp.diff(us, S) + sp.diff(uz, Z)
for u, q in ((us, S), (uz, Z)):
    lap = sp.diff(u, S, 2) + sp.diff(u, Z, 2)
    assert sp.simplify((1 - 2 * n_) * lap + sp.diff(div, q)) == 0
lam_ = 2 * m_ * n_ / (1 - 2 * n_)
shear = m_ * (sp.diff(us, Z) + sp.diff(uz, S))
normal = lam_ * div + 2 * m_ * sp.diff(uz, Z)
along = lam_ * div + 2 * m_ * sp.diff(us, S)
assert sp.simplify(shear.subs(Z, 0) - F * sp.cos(k_ * S)) == 0
assert sp.simplify(normal.subs(Z, 0)) == 0
# h = a sin(ks) gives f = sigma a k, so this is a stress change -2 k sigma h
assert sp.simplify(along.subs(Z, 0) + 2 * F * sp.sin(k_ * S)) == 0
ut = F / (m_ * k_) * sp.exp(k_ * Z) * sp.cos(k_ * S)
assert sp.simplify(sp.diff(ut, S, 2) + sp.diff(ut, Z, 2)) == 0
assert sp.simplify((m_ * sp.diff(ut, Z)).subs(Z, 0) - F * sp.cos(k_ * S)) == 0

# --- angular law against the Ritz energy of the wavy body
worst = 0.0
for nu_t in (-0.3, 0.1, 0.25, 0.45):
    for deg in (0, 20, 45, 70, 90):
        th = np.radians(deg)
        num = ritz_drive(isotropic(1.0, nu_t), 1.0, th, 0.01, harmonics=2)
        worst = max(worst, abs(num - g_law(th, nu_t)))
assert worst < 1e-3          # remaining error is of order (ak)^2
th = np.radians(30)
dev = [abs(ritz_drive(isotropic(1.0, 0.25), 1.0, th, q, harmonics=3, order=10)
           / g_law(th, 0.25) - 1) for q in (0.05, 0.025)]
assert dev[0] < 0.05 and dev[1] < 0.3 * dev[0] + 1e-8

# --- best direction, one and two principal stresses
degrees = np.arange(0, 91)
angles = np.radians(degrees)


def scan(C, mu, **kw):
    return np.array([ritz_drive(C, mu, t, **kw) for t in angles])


for nu_t in (-0.3, 0.25, 0.45):
    assert np.argmax(scan(isotropic(1.0, nu_t), 1.0, order=4)) == 0
best = {}
for r in (-0.6, -0.4, 0.5, 1.0):
    curve = scan(isotropic(1.0, 0.25), 1.0, ratio=r, order=4)
    assert np.max(abs(curve - g_two(angles, 0.25, r))) < 1e-4
    best[r] = degrees[np.argmax(curve)]
assert best[-0.4] == 0 and best[0.5] == 0 and best[-0.6] > 0

# --- fastest surface-diffusion mode, drive taken from the Ritz energy
peak = []
for deg in (0, 40):
    G = ritz_drive(isotropic(1.0, 0.25), 1.0, np.radians(deg))
    opt = minimize_scalar(lambda q: -(q**3 * G - q**4), bounds=(0, G),
                          method='bounded', options={'xatol': 1e-10})
    assert abs(opt.x / (0.75 * g_law(np.radians(deg), 0.25)) - 1) < 1e-4
    peak.append(-opt.fun)
assert abs(peak[1] / peak[0]
           / (g_law(np.radians(40), 0.25) / g_law(0, 0.25))**4 - 1) < 1e-4

# --- worked example: Si0.7Ge0.3 on Si(001), rough typical values, SI inside
GPa, nm = 1e9, 1e-9
film, silicon = (155 * GPa, 59 * GPa, 76 * GPa), (166 * GPa, 64 * GPa, 80 * GPa)
strain, gamma, amp, thick, temp = -0.012, 1.2, 2 * nm, 100 * nm, 900.0
surf_stress, edge_step, spacing, softening = 1.0, 0.19 * nm, 0.38 * nm, 0.05


def voigt(c11, c12, c44):
    bulk, mu = (c11 + 2 * c12) / 3, (c11 - c12 + 3 * c44) / 5
    return (9 * bulk * mu / (3 * bulk + mu), mu,
            (3 * bulk - 2 * mu) / (2 * (3 * bulk + mu)))


E, mu, nu = voigt(*film)
sigma = E * strain
k_c = sigma**2 * g_law(0, nu) / (mu * gamma)
steep = 0.01
area_excess = np.mean(np.sqrt(1 + (steep * np.sin(2 * np.pi * np.arange(64) / 64))**2)) - 1
k_num = -ritz_energy(isotropic(mu, nu), np.diag([sigma, 0, 0]), steep,
                     harmonics=2) / (gamma * area_excess)
assert abs(k_num / k_c - 1) < 1e-3
k_f = 0.75 * k_c
lam_c, lam_f = 2 * np.pi / k_c, 2 * np.pi / k_f
to_mev = 1e3 * nm**2 / charge
relief = sigma**2 * k_f * amp**2 * g_law(0, nu) / (4 * mu) * to_mev
cost = gamma * k_f**2 * amp**2 / 4 * to_mev
half = np.degrees(brentq(lambda t: (g_law(t, nu) / g_law(0, nu))**4 - 0.5, 0, 1.5))

print("INPUT (rough): film C11, C12, C44 = %.0f, %.0f, %.0f GPa" % tuple(c / GPa for c in film))
print("INPUT (rough): Si C11, C12, C44 = %.0f, %.0f, %.0f GPa" % tuple(c / GPa for c in silicon))
print("INPUT (rough): strain %.3f, surface energy %.1f J/m2" % (strain, gamma))
print("INPUT: amplitude %.0f nm, film %.0f nm, T %.0f K" % (amp / nm, thick / nm, temp))
print("Voigt E = %.1f GPa, mu = %.1f GPa, nu = %.3f" % (E / GPa, mu / GPa, nu))
print("stress = %.3f GPa" % (sigma / GPa))
print("largest |Ritz - law| for g in the test set (ak=0.01) = %.1e" % worst)
print("relative error of law, 30 deg, ak=0.05, 0.025: %.2e, %.2e" % tuple(dev))
iso = isotropic(mu, nu)
for deg in (0, 15, 30, 45, 60, 75, 90):
    t = np.radians(deg)
    print("theta %2d deg: g law %.4f, Ritz %.4f, peak rate/rate(0) %.4f"
          % (deg, g_law(t, nu), ritz_drive(iso / mu, 1.0, t),
             (g_law(t, nu) / g_law(0, nu))**4))
print("critical k = %.5f 1/nm (law), %.5f 1/nm (Ritz)" % (k_c * nm, k_num * nm))
print("critical wavelength = %.1f nm" % (lam_c / nm))
print("fastest wavelength = %.1f nm = %.0f angstrom" % (lam_f / nm, lam_f / nm * 10))
print("at fastest k: elastic relief %.3f, surface cost %.3f meV/nm2" % (relief, cost))
print("net energy change = %.3f meV/nm2" % (cost - relief))
print("trough stress rise 2ak = %.3f of sigma" % (2 * amp * k_f))
print("peak growth rate halves at theta = %.1f deg" % half)
print("two stresses, nu=0.25: best theta %d deg at r=-0.4, %d deg at r=-0.6"
      % (best[-0.4], best[-0.6]))

# --- estimates or upper bounds for what the model neglects
# (the all-Si figure is a bound: silicon only below the 100 nm film changes
# the relief by about -0.2 %)
cubic = stiffness(*film) / mu
for name, phi in (("[110]", np.pi / 4), ("[100]", 0.0)):
    curve = scan(cubic, 1.0, crystal=phi, order=8)
    fine = scan(cubic, 1.0, crystal=phi, order=14)
    shift = np.max(abs(fine - curve))
    assert shift < 1e-3
    i = np.argmax(fine)
    print("cubic, stress %s: g(0) %.4f, g(45) %.4f, g(90) %.4f"
          % (name, fine[0], fine[45], fine[90]))
    print("  best theta %d deg, g(best)/g(0) = %.4f" % (degrees[i], fine[i] / fine[0]))
    print("  basis shift, order 8 to 14 = %.1e" % shift)
    if name == "[110]":
        g110 = fine[0]
c11, c12, c44 = film
den = (c11 - c12) * (c11 + 2 * c12)
E110 = 4 / (2 * (c11 + c12) / den - 2 * c12 / den + 1 / c44)
lam110 = 2 * np.pi * mu * gamma / ((E110 * strain)**2 * g110)
print("cubic E[110] = %.1f GPa; critical wavelength, k along [110] = %.1f nm"
      % (E110 / GPa, lam110 / nm))
for q in (amp * k_f, 0.3):
    big = [ritz_drive(iso / mu, 1.0, 0.0, q, harmonics=m, order=n)
           for m, n in ((4, 11), (5, 14))]
    assert abs(big[1] / big[0] - 1) < 1e-3
    print("finite slope ak=%.3f: relief changes by %.2f %% (basis shift %.1e)"
          % (q, 100 * (big[1] / g_law(0, nu) - 1), abs(big[1] / big[0] - 1)))
E_si, mu_si, nu_si = voigt(*silicon)
print("all-Si moduli at same stress: relief changes by %.1f %%"
      % (100 * ((1 - nu_si) / mu_si * mu / (1 - nu) - 1)))
print("residual cross stress r=0.2: g(90)/g(0) = %.3f"
      % (g_two(np.pi / 2, nu, 0.2) / g_two(0, nu, 0.2)))
print("surface stress (rough %.0f J/m2): tau k/|sigma| = %.4f"
      % (surf_stress, surf_stress * k_f / abs(sigma)))
print("moduli softer by a rough %.0f %% when hot: critical wavelength %.1f nm"
      % (100 * softening, lam_c / (1 - softening) / nm))
rms = np.sqrt(boltzmann * temp / (2 * np.pi * gamma) * np.log(np.pi / spacing / k_f))
print("capillary-wave estimate of thermal rms roughness at T (cutoff spacing %.2f nm) = %.3f nm" % (spacing / nm, rms / nm))
# isotropic estimate with the Voigt nu; for stress along [110] the cubic constants
# give an in-plane Poisson ratio of 0.053 and a spacing of about 15 nm
period = edge_step / ((1 + nu) * abs(strain))
print("misfit dislocation spacing, isotropic estimate with Voigt nu (edge step %.2f nm) = %.1f nm" % (edge_step / nm, period / nm))
print("decay of its field through the film = %.1e" % np.exp(-2 * np.pi * thick / period))
print("verified")
```

It prints:

```
INPUT (rough): film C11, C12, C44 = 155, 59, 76 GPa
INPUT (rough): Si C11, C12, C44 = 166, 64, 80 GPa
INPUT (rough): strain -0.012, surface energy 1.2 J/m2
INPUT: amplitude 2 nm, film 100 nm, T 900 K
Voigt E = 157.1 GPa, mu = 64.8 GPa, nu = 0.212
stress = -1.885 GPa
largest |Ritz - law| for g in the test set (ak=0.01) = 9.7e-05
relative error of law, 30 deg, ak=0.05, 0.025: 1.49e-03, 3.72e-04
theta  0 deg: g law 0.7877, Ritz 0.7877, peak rate/rate(0) 1.0000
theta 15 deg: g law 0.7482, Ritz 0.7482, peak rate/rate(0) 0.8140
theta 30 deg: g law 0.6306, Ritz 0.6306, peak rate/rate(0) 0.4107
theta 45 deg: g law 0.4469, Ritz 0.4469, peak rate/rate(0) 0.1036
theta 60 deg: g law 0.2367, Ritz 0.2367, peak rate/rate(0) 0.0082
theta 75 deg: g law 0.0660, Ritz 0.0660, peak rate/rate(0) 0.0000
theta 90 deg: g law 0.0000, Ritz 0.0000, peak rate/rate(0) 0.0000
critical k = 0.03601 1/nm (law), 0.03601 1/nm (Ritz)
critical wavelength = 174.5 nm
fastest wavelength = 232.7 nm = 2327 angstrom
at fastest k: elastic relief 7.283, surface cost 5.462 meV/nm2
net energy change = -1.821 meV/nm2
trough stress rise 2ak = 0.108 of sigma
peak growth rate halves at theta = 26.8 deg
two stresses, nu=0.25: best theta 0 deg at r=-0.4, 21 deg at r=-0.6
cubic, stress [110]: g(0) 0.7577, g(45) 0.4242, g(90) 0.0000
  best theta 0 deg, g(best)/g(0) = 1.0000
  basis shift, order 8 to 14 = 5.6e-10
cubic, stress [100]: g(0) 0.8444, g(45) 0.4577, g(90) 0.0000
  best theta 0 deg, g(best)/g(0) = 1.0000
  basis shift, order 8 to 14 = 1.8e-09
cubic E[110] = 160.1 GPa; critical wavelength, k along [110] = 174.7 nm
finite slope ak=0.054: relief changes by -0.22 % (basis shift 1.9e-10)
finite slope ak=0.300: relief changes by -6.14 % (basis shift 5.1e-07)
all-Si moduli at same stress: relief changes by -5.8 %
residual cross stress r=0.2: g(90)/g(0) = 0.040
surface stress (rough 1 J/m2): tau k/|sigma| = 0.0143
moduli softer by a rough 5 % when hot: critical wavelength 183.7 nm
capillary-wave estimate of thermal rms roughness at T (cutoff spacing 0.38 nm) = 0.097 nm
misfit dislocation spacing, isotropic estimate with Voigt nu (edge step 0.19 nm) = 13.1 nm
decay of its field through the film = 1.3e-21
verified
```
